\section*{Effusion-Cell Setpoints for a Prescribed Flux Ramp}

\section{The result}

An effusion cell is to deliver a prescribed flux $J_*(t)$. Its melt temperature $T$ follows the controller setpoint $S$ with a lag time $\tau$, and the flux depends on $T$ through the vapour pressure:
\begin{equation}
\tau\frac{dT}{dt}=S-T,\qquad
J(T)=K\,T^{-1/2}e^{-B/T}.
\label{model}
\end{equation}
Here $B$ is the slope of the vapour-pressure law in kelvin and $K$ is a constant of the cell. Let $T_*(t)$ be the temperature below $2B$ at which $J(T_*)=J_*$. The setpoint
\begin{equation}
S(t)=T_*(t)+\tau\frac{dT_*}{dt},\qquad
\frac{dT_*}{dt}=\frac{T_*}{B/T_*-1/2}\,\frac{1}{J_*}\frac{dJ_*}{dt}
\label{result}
\end{equation}
then gives $J=J_*$ throughout the ramp. The conditions are that $T(0)=T_*(0)$, that $\tau$, $B$ and $K$ are correct, that the heater stays within its limits, and that $S$ is applied continuously. The flux $J_*$ must be positive, continuous and piecewise smooth, and must stay below the maximum of $J(T)$.

\section{One setpoint by hand}

Take an indium cell for the growth of InP. With phosphorus in excess, the arriving indium sets the growth rate, so a flux ramp is a growth-rate ramp. Let the rate rise linearly from $0.5$ to $1.0\,\mu$m/h in $600$ s, with $B=28000$ K and $\tau=60$ s. The starting rate requires $T_*=1084.40$ K. What setpoint is needed at $t=300$ s?

The rate is then $0.75\,\mu$m/h, which is $1.5$ times the starting value. Dividing the flux law at the two temperatures removes $K$, and the logarithm gives
\begin{equation}
\ln 1.5=B\left(\frac1{1084.40}-\frac1{T_*}\right)-\frac12\ln\frac{T_*}{1084.40}.
\end{equation}
The last term is small. Without it, $1/T_*=1/1084.40-0.4055/28000$, so $T_*=1101.70$ K. At this temperature the omitted term is $\frac12\ln(1101.70/1084.40)=0.0079$. Replacing $0.4055$ by $0.4055+0.0079$ gives $1102.04$ K, and one more round gives $T_*=1102.05$ K.

The rate rises by $0.5/600\,\mu$m/h each second, so its relative slope is $(0.5/600)/0.75=1/900\ \mathrm{s^{-1}}$. With $B/T_*=25.41$,
\begin{equation}
\frac{dT_*}{dt}=\frac{1102.05}{25.41-0.50}\times\frac1{900}=0.0492\ \mathrm{K/s}.
\end{equation}
The added term is $60\times0.0492=2.95$ K, and the setpoint is $S=1102.05+2.95=1105.00$ K.

A straight temperature ramp, $T_*=T_0+rt$, shows why this term is right. If $S=T_*$ and $T(0)=T_0$, the lag equation has the solution
\begin{equation}
T=T_0+r(t-\tau)+r\tau e^{-t/\tau}.
\end{equation}
Indeed $\tau\,dT/dt=r\tau-r\tau e^{-t/\tau}$, which equals $S-T$. After a few lag times the melt runs $r\tau$ below its target. Raising the setpoint by $r\tau$ from the first instant makes $T=T_0+rt$ a solution, because then $S-T=r\tau=\tau\,dT/dt$. The general method applies the same correction with the slope of each moment.

\section{From temperature to flux}

The constant $K$ follows from kinetic theory. Let $m$ be the atomic mass, $k$ Boltzmann's constant and $p$ the equilibrium vapour pressure. The vapour has density $n=p/(kT)$, and the number of atoms crossing unit area in one direction per unit time is
\begin{equation}
\Phi=n\int_0^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}\,dv
=n\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}}.
\end{equation}
The integral used is $\int_0^\infty v e^{-mv^2/2kT}dv=kT/m$.

Model the orifice as a disc of radius $R$ emitting with a cosine distribution. A parallel substrate element lies on the axis at distance $L$. A ring of radius $r$ is at distance $s=\sqrt{r^2+L^2}$, and the emission and arrival cosines are both $L/s$. Therefore
\begin{equation}
J=\frac{\Phi}{\pi}\int_0^R\frac{L^2}{(r^2+L^2)^2}\,2\pi r\,dr
=\Phi L^2\left(\frac1{L^2}-\frac1{R^2+L^2}\right)=G\Phi,
\end{equation}
with $G=R^2/(R^2+L^2)$. For $R=1.0$ cm and $L=15.0$ cm, $G=1/226=0.00442$.

With the vapour-pressure law $p=p_r\exp[-B(1/T-1/T_r)]$, this is the flux law in (\ref{model}), and
\begin{equation}
K=\frac{G\,p_r\,e^{B/T_r}}{\sqrt{2\pi mk}}.
\end{equation}
In practice one measured growth rate can fix $K$, which absorbs constant errors in the geometry and in $p_r$.

InP has four indium atoms per cubic cell. A lattice constant of $0.587$ nm gives $1.978\times10^{22}$ indium sites per cm$^3$. A rate of $1.0\,\mu$m/h is $10^{-4}/3600$ cm/s, so the required flux is $5.49\times10^{14}\ \mathrm{cm^{-2}s^{-1}}$ if all arriving indium is incorporated. The example takes $p_r=7.5\times10^{-3}$ Torr at $T_r=1200$ K. Half of this flux, the starting value of the ramp, then requires $T_*=1084.40$ K. Hundredths of a kelvin are kept so that the arithmetic can be followed; the vapour-pressure data are much less accurate. Other common fits for liquid indium lower $T_*$ by a few to more than ten kelvin and change the temperature span of the ramp by up to about $1$ K.

\section{Inverting the flux law}

The iteration above can be replaced by a closed formula. Set $x=B/T$, so that $T^{-1/2}=(x/B)^{1/2}$. Squaring $J/K=(x/B)^{1/2}e^{-x}$ and multiplying by $-2B$ gives
\begin{equation}
(-2x)e^{-2x}=-2B\left(\frac JK\right)^2.
\end{equation}
The Lambert function $W$ solves $We^W=z$. Hence $-2x=W$, and
\begin{equation}
T_*=-\frac{2B}{W_{-1}\!\left(-2BJ_*^2/K^2\right)}.
\label{lambert}
\end{equation}
There are two real branches. On $W_{-1}$ the value is at most $-1$, which means $T\le2B$; the other branch gives $T\ge2B$. The choice follows from
\begin{equation}
\frac{d\ln J}{dT}=\frac{B}{T^2}-\frac1{2T}=\frac{B/T-1/2}{T},
\label{sensitivity}
\end{equation}
which is positive for $T<2B$. The flux is greatest at $T=2B$, where $J=K/\sqrt{2eB}$. There the inverse has an infinite slope, so the prescribed flux must remain below this value. The indium cell is far below it.

The chain rule, $d\ln J_*/dt=(d\ln J/dT)\,dT_*/dt$, now gives the derivative in (\ref{result}). The added term uses no differences of measured temperatures, so it does not itself amplify sensor noise.

\section{Inverting the lag}

Let $e=T-T_*$ be the temperature error. Inserting $T=T_*+e$ and the setpoint (\ref{result}) into the lag equation gives
\begin{equation}
\tau\frac{dT_*}{dt}+\tau\frac{de}{dt}
=T_*+\tau\frac{dT_*}{dt}-T_*-e .
\end{equation}
The target terms cancel, leaving $\tau\,de/dt=-e$ and
\begin{equation}
e(t)=e(0)e^{-t/\tau}.
\end{equation}
A matched start has no error at any later time. An unmatched start is forgotten at the cell's own rate; the compensation does not speed this up.

At a kink of $J_*$ the slope of $T_*$ jumps, and so does $S$. Both $T$ and $T_*$ remain continuous, so $e$ does too and the solution passes through the kink. The indium setpoint jumps up by $4.28$ K when the ramp starts and down by $2.26$ K when it ends:
\begin{center}
\begin{tabular}{ccccc}
$t$ (s) & rate ($\mu$m/h) & $T_*$ (K) & $dT_*/dt$ (K/s) & $S$ (K)\\
0 & 0.500 & 1084.40 & 0.0714 & 1088.69\\
300 & 0.750 & 1102.05 & 0.0492 & 1105.00\\
600 & 1.000 & 1114.93 & 0.0378 & 1117.20
\end{tabular}
\end{center}
The first and last rows use slopes from inside the ramp. Before the ramp the setpoint is $1084.40$ K ($811.25\,^\circ$C), and afterwards it is $1114.93$ K ($841.78\,^\circ$C). In a numerical integration of the lag equation with these setpoints, the flux agreed with the prescribed one to better than one part in $10^6$.

\section{What the added term removes}

If the setpoint is $T_*$ alone, the same substitution gives
\begin{equation}
\tau\frac{de}{dt}+e=-\tau\frac{dT_*}{dt}.
\label{plain}
\end{equation}
For a ramp that changes little within one lag time, and after the starting transient, $e\approx-\tau\,dT_*/dt$. Multiplication by (\ref{sensitivity}) gives the flux error relative to the prescribed flux,
\begin{equation}
\frac{J-J_*}{J_*}\approx-\frac{\tau}{J_*}\frac{dJ_*}{dt}.
\label{fluxlaw}
\end{equation}
The vapour-pressure slope cancels at this order: a steeper law makes the flux more sensitive, but requires a proportionately slower temperature ramp.

At the end of the indium ramp the estimate is $-60/1200=-5.00\%$, while integration gives $-5.13\%$. The next order explains the difference. Over a few kelvin $\ln J$ is nearly linear in $T$, so it obeys nearly the same lag equation. Write $q=(dJ_*/dt)/J_*$; for a linear flux ramp $dq/dt=-q^2$. The error in $\ln J$ is then
\begin{equation}
\ell\approx-\tau q+\tau^2\frac{dq}{dt}=-\tau q-\tau^2q^2 ,
\end{equation}
and the relative flux error is $\ell+\ell^2/2\approx-\tau q-\tau^2q^2/2$. With $\tau q=0.05$ this is $-5.125\%$. Higher orders in $\tau q$ add about $-0.02\%$ and the curvature of $\ln J$ about $+0.01\%$, which gives the integrated $-5.13\%$. The largest error during the run is $7.55\%$ in magnitude. It occurs early, where $q$ is larger but the transient has largely passed.

The lost thickness follows by integrating (\ref{fluxlaw}) after multiplying by the growth rate. It is about $\tau$ times the change in rate: $60\times500/3600=8.33$ nm. Integration over $1200$ s, including the recovery after the ramp, gives $8.57$ nm.

\section{Setpoints sent at intervals}

A controller may receive a new setpoint every $h$ seconds and hold it in between. For a constant value $S_k$ the lag equation gives
\begin{equation}
T_{k+1}=aT_k+(1-a)S_k,\qquad a=e^{-h/\tau}.
\end{equation}
If $S_k$ is the value of (\ref{result}) at the start of the hold, the applied setpoint is late by a time between $0$ and $h$, on average $h/2$. For $h\ll\tau$ and a slow ramp, the melt is therefore late by about $h/2$, and the relative flux error is about $-(h/2)q$. With $h=10$ s this is $-5/1200=-0.42\%$ at the end of the ramp. The largest error over the ramp is $0.62\%$.

Evaluating $S$ at the midpoint removes the mean delay. To find what remains, let $u$ be the time measured from the midpoint. The held value differs from the required one by $-uS'-u^2S''/2$, where primes denote time derivatives at the midpoint. The lag weights this difference by $e^{-(h/2-u)/\tau}/\tau$, which is proportional to $1+u/\tau$ for small $h/\tau$. One hold therefore adds
\begin{equation}
\frac1\tau\int_{-h/2}^{h/2}\left(1+\frac u\tau\right)
\left(-uS'-\frac{u^2}{2}S''\right)du
\approx-\frac{h^3}{12\tau^2}S'-\frac{h^3}{24\tau}S''
\end{equation}
to the temperature error. Each hold also removes a fraction $1-a\approx h/\tau$ of the existing error. Dividing both changes by $h$ gives, at the update times, $\tau\,de/dt+e\approx-\frac{h^2}{12\tau}S'-\frac{h^2}{24}S''$. The error lags this source just as the melt lags its setpoint. Since $S=T_*+\tau T_*'$, the solution after the starting transient is the same expression with $T_*$ in place of $S$:
\begin{equation}
e\approx-\frac{h^2}{12\tau}T_*'-\frac{h^2}{24}T_*''.
\end{equation}
The error is of order $h^2$. At the end of the indium ramp with $h=10$ s this gives $-5.12\times10^{-3}$ K, in agreement with the step-by-step solution to these digits. As a test, halving $h$ from $10$ to $5$ s reduced the error at the end of the ramp by a factor of four, to within $0.1$ in that factor. With $h=10$ s the largest flux error, including times between updates, is $0.030\%$. This requires kinks to coincide with update times; otherwise one hold straddles a jump of $S$.

\section{The general procedure}

\begin{enumerate}
\item Determine $B$, $K$ and $\tau$ for the cell in its working range. Let the melt settle at $T_*(0)$.
\item Place update times at the kinks of $J_*(t)$. At each hold midpoint evaluate $J_*$ and its derivative.
\item Find $T_*$ from (\ref{lambert}) and its slope from (\ref{result}).
\item Form $S=T_*+\tau\,dT_*/dt$. Check it against the temperature and power limits, then send it.
\end{enumerate}

For a falling ramp the added term is negative and the setpoint lies below the target. If the cell would have to cool faster than it does with the heater off, the ramp must be slowed: no setpoint can supply negative heater power.

The lag may depend on temperature. Then $S=T_*+\tau(T_*)\,dT_*/dt$ still works for a matched start, since inserting $T=T_*$ satisfies $\tau(T)\,dT/dt=S-T$ identically. For a lag falling as $T^{-3}$, as radiative cooling suggests, keeping the starting value of $60$ s causes a flux error of up to $0.39\%$.

\section{When the model is wrong}

Suppose that the true lag is $\tau_t$ but the setpoints use $\tau$. The error equation becomes
\begin{equation}
\tau_t\frac{de}{dt}+e=(\tau-\tau_t)\frac{dT_*}{dt}.
\end{equation}
Without compensation the right side would be $-\tau_t\,dT_*/dt$. The equations are linear, so for a matched start the temperature error is exactly $1-\tau/\tau_t$ times the uncompensated error of the same cell. For $\tau_t=66$ s and $\tau=60$ s the factor is $0.09$, and the largest flux error is $0.77\%$. A value of $\tau$ between $0.5\tau_t$ and $1.5\tau_t$ removes more than half of the temperature error; a value above $2\tau_t$ makes it larger than no compensation.

A second lag $\tau_2$ between the controlled body and the melt leaves an error of about $-\tau_2q$ in the flux. For $\tau_2=5$ s it reaches $0.80\%$. To remove it, the body must follow $U=T_*+\tau_2T_*'$, so that $S=U+\tau U'$. But $U$ jumps at a kink of $T_*$, which a body with a finite lag cannot do. The flux ramp must then have a continuous slope.

The example uses rough values for the cell. The lag of $60$ s is a round choice, and a real control loop may overshoot instead of responding as one exponential. The largest neglected effect estimated here comes from opening the shutter, which lets the melt surface radiate to colder surroundings. If this heat is conducted through the melt over a distance $R$, the surface cools by about $\varepsilon\sigma T^4R/\kappa$, where $\sigma$ is the Stefan--Boltzmann constant. An emissivity $\varepsilon=0.1$ and a conductivity $\kappa=40$ W/(m\,K) give $2.2$ K. At $2.21\%$ per kelvin this changes the flux by about $5\%$, comparable with the lag error itself. Calibration with the shutter open absorbs most of the steady part, leaving the final flux about $0.26\%$ low in this estimate, but not the transient after opening; letting the flux settle before the ramp avoids that transient where the growth sequence permits it.

An error in $B$ also matters. If the true $B$ is $2\%$ larger and the cell was calibrated at the starting rate, the final flux is $1.4\%$ too high. Rounding the setpoint to the nearest $0.1$ K can leave a steady error of $0.05$ K, or $0.11\%$ in flux. This error and those from $B$ and $\tau$ exceed the $0.030\%$ left by midpoint updates. For these numbers, shorter update intervals would therefore gain little; a melt temperature that stays reproducible after calibration would gain more. A constant thermometer offset of $1$ K, already present when $K$ is calibrated at the starting rate, changes the final flux by only $0.13\%$, whereas a drift of $1$ K after calibration changes it by about $2.2\%$. The remaining estimates are in the numerical output.

\section*{Computed results}
\begin{verbatim}
INPUTS (rough typical values)
Vapour-pressure slope B = 28000 K
Vapour pressure at 1200 K = 7.50e-03 Torr
Indium mass = 114.8 u
Orifice radius = 1.0 cm, distance = 15.0 cm
InP lattice constant = 0.587 nm
Growth rate from 0.5 to 1.0 um/h in 600 s
Lag = 60 s, update interval = 10 s
INTERMEDIATE VALUES
Geometric factor = 0.00442
Indium sites in InP = 1.978e+22 cm^-3
Vapour pressure at start = 6.235e-04 Torr
Vapour pressure at end = 1.264e-03 Torr
Flux sensitivity at end = 2.21 %/K
RAMP TABLE (one-sided values inside the ramp)
t(s) rate(um/h) flux(cm^-2 s^-1) T*(K) dT*/dt(K/s) S(K) plain err(%)
  0 0.500 2.747e+14 1084.40 0.07138 1088.69 0.00
150 0.625 3.433e+14 1094.05 0.05813 1097.53 -7.54
300 0.750 4.120e+14 1102.05 0.04916 1105.00 -6.84
450 0.875 4.807e+14 1108.92 0.04267 1111.48 -5.88
600 1.000 5.493e+14 1114.93 0.03775 1117.20 -5.13
Setpoint before ramp = 1084.40 K = 811.25 C
Setpoint after ramp = 1114.93 K = 841.78 C
Setpoint jump at start = 4.28 K
Setpoint jump at end = -2.26 K
FLUX ERRORS (largest magnitude unless stated)
Uncompensated = 7.55 %
Uncompensated at ramp end, leading law = -5.00 %
Compensated, continuous setpoint = 1.1e-10 %
Held, sampled at start = 0.618 %
Held, sampled at midpoint = 0.030 %
Lost thickness uncompensated = 8.57 nm; law = 8.33 nm
NEGLECTED EFFECTS
True lag 66 s: flux error = 0.77 %
Second lag 5 s: flux error = 0.80 %
Lag falling as T^-3: flux error = 0.39 %
B larger by 2 %: flux error at end = 1.42 %
Melt emissivity = 0.1, conductivity = 40 W/(m K)
Surface cooling scale, open shutter = 2.19 K
Its flux effect = 4.8 %
Its change over the ramp = 0.23 K
Collision diameter = 0.4 nm; free path = 12.8 cm
Free path / orifice diameter = 6.4
Evaporation heat = 0.151 W; black orifice loss = 27.5 W
Desorption bound at 750 K / arriving flux = 0.14 %
Melt density = 6.6 g/cm^3
Melt level drop bound in ramp = 21.5 um
Flux effect of level drop = 0.029 %
Flux effect of 0.1 K setpoint step = 0.22 %
Heat capacity = 100 J/K; extra start power = 7.1 W
\end{verbatim}
